Question: How far do charge-exchange collisions move the Allen–Boyd–Reynolds sheath radius?

I have a spherical molybdenum probe of radius 1 mm in a hydrogen discharge at 2 Pa. It is biased so negatively that I count its whole current, 3 mA, as ion current. In the Allen–Boyd–Reynolds (ABR) model, cold ions start at rest far away and fall radially onto the probe without collisions. The quasineutral part of the solution then ends at η = 1/2, and I take the radius where that happens as the sheath radius. Where exactly does "without collisions" enter, and what is the first correction if I drop it?

Answer:

It enters in one place: the assumption that all ions at a given radius have the same speed. If charge exchange restarts some ions from rest, the sheath radius at fixed current becomes

r_s = r₀ [1 + G r₀/(2λ)], with G = 0.116,

to first order in r₀/λ. Here r₀ is the collisionless radius and λ the mean free path for charge exchange. For the model discharge below, the shift is 1.43 %.

1. WHERE THE ASSUMPTION ENTERS

Conventions: q is the elementary charge, φ the potential (zero far away), n₀ the plasma density far away, M the ion mass, and I the ion current, counted positive. Also

η = −qφ/(kTe), ξ = r/λD, λD = √(ε₀kTe/(n₀q²)).

The electrons follow the Boltzmann relation, n_e = n₀ exp(−η). There is no ionisation around the probe, so the same I crosses every sphere: I = 4πr² q n_i v.

Without collisions, energy conservation gives every ion at r the speed v = √(2kTe η/M). This is the step in question. Putting the resulting n_i into Poisson's equation gives

(1/ξ²) d/dξ(ξ² dη/dξ) = J/(ξ²√η) − exp(−η),

J = I / [4πλD² q n₀ √(2kTe/M)].

In the quasineutral limit, λD → 0 at fixed r, the left side drops out:

ξ² = J exp(η)/√η.

Moving inwards, η rises from 0 and ξ falls. The right side has its minimum at η = 1/2, so this solution cannot be continued further in. The collisionless sheath radius is therefore

r₀² = √(2 exp(1)) J λD² = 2.33 J λD².

2. PUTTING THE COLLISIONS IN

Let each collision replace the moving ion by a new one of the same mass, at rest. Let λ be independent of speed. The current I is unchanged, because one ion replaces another.

Of the ions crossing radius r, the fraction whose last collision lay between r′ and r′ + dr′ is

exp(−(r′−r)/λ) dr′/λ, for r′ > r.

These fractions add up to 1. Such an ion has fallen only from r′, so its speed at r is √(2kTe[η(r) − η(r′)]/M). In the ion density, 1/√η is thus replaced by an average S over starting points. Since the fractions add up to 1, it can be written as

S = 1/√η + ∫ (dr′/λ) exp(−(r′−r)/λ) [1/√(η−η′) − 1/√η],

with η′ = η(r′) and r′ running from r to ∞.

For λ → ∞ the integral vanishes and the ABR density returns. To first order in 1/λ, set the exponential to 1 and use the collisionless potential for η′. The integral still converges: far out, the quasineutral solution gives η′ ∝ r′⁻⁴, and the bracket falls off in the same way.

3. THE NEW SHEATH RADIUS

Quasineutrality now reads r² = J λD² exp(η) S, and the sheath radius is again the minimum over η. The unperturbed function is stationary at η = 1/2. To first order, the minimum value therefore changes by the perturbation evaluated at η = 1/2, and the shift of the minimum's position does not matter. Hence

r_s² = r₀² (1 + G r₀/λ),

G = ∫ [1/√(1−u) − 1] dx, x from 1 to ∞,

where x = r′/r₀ and u = 2η′. The collisionless solution links the two:

x⁴ = exp(u−1)/u, so −dx/du = x(1−u)/(4u).

Using u as the integration variable, and 1 − √(1−u) = u/[1 + √(1−u)], gives

G = (1/4) ∫ exp((u−1)/4) u^(−1/4) √(1−u)/[1 + √(1−u)] du, u from 0 to 1,

G = 0.1156.

Taking the square root of r_s² gives the formula at the top.

The sign has a direct reading. Restarted ions are slower at a given potential, so the same current carries a higher ion density. The quasineutral solution then ends farther out.

Read the other way, at a fixed sheath radius the current is

I = 4πr_s² q n₀ exp(−1/2) √(kTe/M) × (1 − G r_s/λ).

So if I and r_s are held fixed, the density inferred from them must be raised by the factor 1 + G r_s/λ.

4. NUMBERS FOR YOUR PROBE

Your question does not fix the plasma, so I use a model discharge in which the gas consists of hydrogen atoms and the ions are protons. Its assumed parameters are:

• plasma density n₀ = 5 × 10¹⁰ cm⁻³
• electron temperature kTe = 3 eV
• gas temperature 500 K
• charge-exchange cross-section σ = 5 × 10⁻¹⁵ cm²

With the ideal gas law, N = p/(kTgas), and gas atoms treated as at rest, λ = 1/(Nσ). The steps are then:

• Debye length: λD = 0.0576 mm
• normalised current: J = 375
• collisionless sheath radius: r₀ = 1.70 mm
• mean free path: λ = 6.90 mm
• expansion parameter: r₀/λ = 0.247
• corrected sheath radius: r_s = 1.73 mm

The radius grows by 24.3 µm, or 1.43 %. Measured against the gap between probe surface and sheath edge, r₀ − a, where a is the probe radius, the same shift is 3.45 %. If you instead hold the sheath radius at r₀, the current falls by 2.85 %.

No property of molybdenum appears in these equations; the probe enters the gap through its radius.

5. IF YOUR PROBE WERE A CYLINDER

The same argument works with r in place of r². For a cylinder of length L,

J = I/[2πLλD q n₀ √(2kTe/M)] and r₀ = √(2 exp(1)) J λD.

The link between radius and potential becomes x² = exp(u−1)/u, and

r_s = r₀ (1 + G_c r₀/λ),

G_c = (1/2) ∫ exp((u−1)/2) u^(−1/2) √(1−u)/[1 + √(1−u)] du, u from 0 to 1,

G_c = 0.302.

This has to be compared with G/2 = 0.0578 for the sphere. At equal r₀/λ, the cylinder's sheath radius shifts by a factor of 5.2 more.

6. WHAT THE CORRECTION COVERS

It is the first-order term in r₀/λ for Boltzmann electrons, cold gas, a speed-independent λ and no ionisation near the probe. It corrects the quasineutral radius r₀, obtained for λD → 0. It does not include the change that comes from keeping the left side of Poisson's equation at finite λD.